\section*{From a Simulated Damage Peak in Silicon to Displacements per Atom}

\section{Problem}

A simulation of ion implantation into silicon reports how many vacancies one ion creates per unit of depth. At the peak of the damage profile the value is
\[
P=2\ \text{vacancies per ion per \AA}.
\]
The wafer receives a fluence $F=1\times10^{14}$ ions/cm$^2$. Silicon has a cubic cell of edge $a=5.431$~\AA\ that holds eight atoms.

\begin{enumerate}
\item[(a)] Estimate by scaling how many times an average atom at the peak is displaced.
\item[(b)] Calculate this number, the dose in displacements per atom (dpa), and find the fluence that would give 1~dpa.
\item[(c)] If displacements fall on atoms at random, what fraction of the atoms has been displaced at least once? How likely is it that at least one of an atom's four nearest neighbours has been displaced?
\item[(d)] How much damage energy per atom stands behind the dose if the displacement energy is $E_d=15$~eV? What would the dose be for the same damage energy and $E_d=20$~eV?
\end{enumerate}

The following conventions fix the meaning of the data. Depth is measured along the surface normal, and $F$ counts ions per unit area of wafer surface. The value of $P$ includes the vacancies made by the ion and by all its recoils, and is an average over a thin depth bin at the peak. Each vacancy counts as one displacement; a replacement collision, in which the struck atom leaves and the striking atom takes its site, leaves no vacancy and is not counted. The simulation sends every ion into undamaged silicon, so the contributions of different ions add.

\section{First estimate by scaling}

Atoms in a solid are a few angstroms apart. Take a spacing $\ell\approx3$~\AA, and consider a layer of thickness $\ell$ at the peak. One ion makes about $P\ell$ vacancies in this layer. The number of ions per unit area is $F$, and the number of atoms per unit area of the layer is about $1/\ell^2$. The number of displacements per atom is therefore
\begin{equation}
d\sim\frac{F\,P\ell}{1/\ell^2}=PF\ell^3 .
\label{scaling}
\end{equation}

The fluence must be put in the same length unit as $P$ and $\ell$. Since $1\ \text{cm}=10^8$~\AA, one square centimetre is $10^{16}$~\AA$^2$, and
\[
F=\frac{10^{14}}{10^{16}\ \text{\AA}^2}=0.01\ \text{\AA}^{-2}.
\]
Equation~\eqref{scaling} then gives
\[
d\sim(2\ \text{\AA}^{-1})(0.01\ \text{\AA}^{-2})(3\ \text{\AA})^3=0.54 .
\]
The dose is a sizeable fraction of one displacement per atom. The cube of $\ell$ makes the estimate sensitive to the spacing: for a small change of $\ell$, the relative error of $d$ is three times that of $\ell$.

\section{Solution}

\subsection{The dose}

The guessed spacing is now replaced by a count of atoms. Consider a slab at the peak with surface area $A$ and a thickness $h$ small enough for $P$ to be constant across it. The number of ions that enter through this area is $FA$. Each makes on average $Ph$ vacancies in the slab. Some cascades that start inside the area spread sideways out of it, but under uniform irradiation equally many vacancies come in from outside, so the mean number in the slab is
\[
N_{\text{vac}}=(FA)(Ph).
\]
With $N$ atoms per unit volume, the slab holds $N_{\text{at}}=NAh$ atoms. The dose is the ratio
\begin{equation}
d=\frac{N_{\text{vac}}}{N_{\text{at}}}=\frac{FA\,Ph}{NAh}=\frac{PF}{N},
\label{dpa}
\end{equation}
in which the area and the thickness cancel.

For the atomic density, the cell edge in centimetres is $a=5.431\times10^{-8}$~cm, so
\[
N=\frac{8}{a^3}=\frac{8}{(5.431\times10^{-8}\ \text{cm})^3}
=4.994\times10^{22}\ \text{cm}^{-3}.
\]
The damage peak must also be expressed per centimetre. A centimetre contains $10^8$ angstroms, so an ion that makes 2 vacancies in each angstrom makes them at the rate
\[
P=2\times10^8\ \text{vacancies per ion per cm}.
\]
The product with the fluence is the number of vacancies produced per unit volume,
\[
PF=(2\times10^8\ \text{cm}^{-1})(1\times10^{14}\ \text{cm}^{-2})
=2\times10^{22}\ \text{cm}^{-3},
\]
and division by the atomic density gives
\begin{equation}
d=\frac{2\times10^{22}\ \text{cm}^{-3}}{4.994\times10^{22}\ \text{cm}^{-3}}=0.40\ \text{dpa}.
\end{equation}

Setting $d=1$ in Eq.~\eqref{dpa} gives the fluence for one displacement per atom,
\[
F_1=\frac{N}{P}=\frac{4.994\times10^{22}\ \text{cm}^{-3}}{2\times10^8\ \text{cm}^{-1}}
=2.5\times10^{14}\ \text{cm}^{-2}.
\]

The density in Eq.~\eqref{dpa} has to be the one used in the simulation. To see why, write $P=N\sigma$, where $\sigma$ is an effective area for displacement per atom. For ions and recoils with a given distribution of energies, $\sigma$ belongs to the individual collisions and does not depend on how densely the atoms are packed. Then $d=N\sigma F/N=\sigma F$, and the density drops out. It drops out only if the same $N$ stands in both places. If $P$ comes from a simulation at the crystal density but is divided by a density 2 percent lower, the result becomes 0.409 instead of 0.400.

\subsection{How many atoms have been displaced}

A dose of 0.40~dpa does not mean that 40 percent of the atoms have been displaced, because some are displaced more than once. Let $M$ displacements fall independently on $n$ atoms, each atom being equally likely every time. One displacement misses a chosen atom with probability $1-1/n$, and all $M$ miss it with probability
\[
p_0=\left(1-\frac1n\right)^M
=\exp\left[M\ln\left(1-\frac1n\right)\right].
\]
For large $n$, $\ln(1-1/n)\to-1/n$. Since $M/n=d$, this gives $p_0=e^{-d}$. The fraction displaced at least once is
\begin{equation}
f=1-e^{-d}=1-e^{-0.4005}=0.33 .
\label{fraction}
\end{equation}

In silicon each atom has four nearest neighbours. One displacement misses all four with probability $1-4/n$, and the same limit gives $e^{-4d}$ for $M$ displacements. The chance that at least one neighbour has been displaced is
\begin{equation}
f_4=1-e^{-4d}=0.80 .
\label{neighbour}
\end{equation}

For small doses, expansion of the exponential gives $f=d-d^2/2+\dots$, so dose and displaced fraction then agree. At a fluence ten times smaller, with $P$ unchanged, $d=0.040$ and $f=0.039$. At 1~dpa, on the other hand, $f=1-e^{-1}=0.63$: more than a third of the atoms have never been displaced, although the average atom has been displaced once.

Real displacements come in cascades, one for each ion, and are not spread evenly. Let the local mean dose $\lambda$ vary from place to place about its average $d$. The function $1-e^{-\lambda}$ is concave, so its average is at most $1-e^{-d}$. Clustering of this kind therefore lowers the displaced fraction below Eq.~\eqref{fraction}.

A random simulation shows that the effect is small when cascades overlap strongly. A periodic block of 256\,000 silicon atoms, 40 cells wide in both lateral directions and 20 cells deep, was struck by 472 ions at random points. This is the number that corresponds to $F$. Each ion displaced on average 2 atoms per angstrom of depth, uniformly in depth and with a Gaussian lateral spread of standard deviation $s=50$~\AA. The 102\,493 displacements gave 0.400~dpa. The fraction of atoms displaced at least once was 0.330, and a displaced neighbour was found with probability 0.800; Eqs.~\eqref{fraction} and \eqref{neighbour} give 0.330 and 0.798. The difference of 0.002 is within the random scatter of the count, so any effect of clustering is too small to be seen here.

The smallness of the clustering effect follows from the overlap. For Gaussian cascades placed independently at random on a wide surface, the relative variance of the local dose is $1/(4\pi s^2F)$, which is the integral of the squared lateral distribution, $1/(4\pi s^2)$, divided by the fluence. Here $4\pi s^2F=4\pi(50)^2(0.01)\approx314$, so the local dose varies by about $1/\sqrt{314}$, or 6 percent. To second order this lowers $f$ by $\tfrac12e^{-d}d^2/314\approx2\times10^{-4}$. In the simulated block the variation is smaller still, because the number of ions is fixed and the block is only about four times as wide as $s$. Dense groups of displacements inside a single cascade are absent from this model, and would lower $f$ further.

\subsection{The energy behind the dose}

A simple model of energy sharing connects the number of displacements with the energy spent on them. Let $\nu(E)$ be the mean number of atoms displaced by a recoil of energy $E$, the recoil itself included. The model has three rules:
\begin{itemize}
\item for $E<E_d$ the atom does not leave its site, so $\nu=0$;
\item for $E_d\le E<2E_d$ one atom is displaced and no more, so $\nu=1$;
\item for $E\ge2E_d$ the atom shares its energy with another, which receives $T$, with all values between 0 and $E$ equally likely.
\end{itemize}
Energy lost to electrons and to binding is left out of the sharing. The third rule gives
\[
\nu(E)=\frac1E\int_0^E\left[\nu(T)+\nu(E-T)\right]dT
=\frac2E\int_0^E\nu(T)\,dT ,
\]
because the substitution $T\to E-T$ shows that the two terms contribute equally. Multiply by $E$ and differentiate:
\[
\nu+E\frac{d\nu}{dE}=2\nu
\quad\Longrightarrow\quad
\frac{d\nu}{dE}=\frac{\nu}{E}
\quad\Longrightarrow\quad
\nu=CE .
\]
The constant follows from the integral equation at $E=2E_d$. There the integral receives nothing from $T<E_d$ and an amount $E_d$ from the interval between $E_d$ and $2E_d$, so $\nu(2E_d)=(2/2E_d)E_d=1$ and $C=1/(2E_d)$. This is the Kinchin--Pease result,
\begin{equation}
\nu(E)=\frac{E}{2E_d}\qquad(E\ge2E_d).
\end{equation}

The Norgett--Robinson--Torrens (NRT) convention multiplies it by 0.8 to allow for more realistic scattering, and takes for $E$ the damage energy, which is the part not lost to electrons. The factor 0.8 is adopted here, not derived. For recoils well above the threshold, the damage energy per vacancy is then
\[
\varepsilon=\frac{2E_d}{0.8}=\frac{2(15\ \text{eV})}{0.8}=37.5\ \text{eV}.
\]
With this value used for all the damage, the energy per atom at the peak is
\begin{equation}
u=d\,\varepsilon=0.4005\times37.5\ \text{eV}=15\ \text{eV per atom}.
\end{equation}

At fixed damage energy the number of displacements varies as $1/E_d$. With $E_d=20$~eV the dose would be
\[
d'=0.4005\times\frac{15}{20}=0.30\ \text{dpa}.
\]
The same implant thus has a nominal dose of 0.40 or 0.30~dpa, according to the displacement energy chosen. A dose in dpa should be quoted together with $E_d$ and the counting convention.

\section{Comparison of the estimate and the solution}

Equations~\eqref{scaling} and \eqref{dpa} have the same form, with $\ell^3$ in place of the volume per atom, $1/N$. They agree if
\[
\ell=N^{-1/3}=\left(\frac{a^3}{8}\right)^{1/3}=\frac a2=2.7\ \text{\AA}.
\]
The estimate used 3~\AA, which is about 10 percent too large. The ratio of the two doses is
\[
\frac{0.54}{0.40}\approx1.35\approx\left(\frac{3}{2.716}\right)^3 ,
\]
so the estimate is 35 percent above the calculated dose, and the whole difference comes from the cube of the assumed spacing. The dependence on $P$ and $F$ was already right. The length $a/2$ is the edge of a cube with the volume of one atom, and is not the bond length of silicon.

\section{What the number means for a real implant}

The data correspond roughly to arsenic implanted into silicon at 100~keV. As a test of plausibility, let the damage profile be a Gaussian with its peak at a depth $z_0=450$~\AA\ and standard deviation $w=300$~\AA. These are round model values, not the output of a transport simulation. The number of vacancies per ion is the integral of the profile from the surface inwards,
\[
\int_0^\infty P\,e^{-(z-z_0)^2/2w^2}\,dz
=Pw\sqrt{2\pi}\;\frac12\left[1+\operatorname{erf}\left(\frac{z_0}{w\sqrt2}\right)\right]
\approx1400 .
\]
At 37.5~eV each they require about 53~keV of damage energy. This fits within the 100~keV of the ion and leaves the rest for electronic losses and other channels. Sputtering does not disturb the depth scale: with a rough yield of 2 atoms per ion, the surface recedes by $2F/N=0.4$~\AA, which is negligible beside the width of the profile.

One assumption that a real wafer breaks is that every ion meets undamaged crystal. Repeated displacement alone reduces the displaced fraction from 0.40 to 0.33. In addition, if displacements fall at random, about four atoms out of five have at least one neighbour that has been displaced. Dense groups within a cascade lower this share somewhat. Displaced atoms can return to vacant sites during the implant, and this model does not say how many do so. If few return, the damage cannot be pictured as isolated vacancies in an otherwise perfect lattice; if nearly all return, most of the remaining vacancies may have no vacant neighbour. The number of surviving defects therefore cannot be read from the dose.

The energy density gives a separate, rough indication of how heavy the damage is. Silicon turns amorphous at a damage energy of very roughly 10~eV per atom when the wafer is cold enough for little damage to heal during the implant. The value of 15~eV per atom found above is of this size and somewhat larger, so an amorphous layer near the peak is plausible under that condition. In a warmer wafer more damage heals between ion impacts, and a larger fluence is needed. Once the layer is amorphous there are no lattice sites against which vacancies could be counted. The value 0.40~dpa is then still a measure of the displacements calculated for undamaged silicon, and serves to compare implants evaluated with the same conventions, but it is not a count of the defects present.
